\section*{Why does a frequency intercept in charge pumping give $\sqrt{\sigma_n\sigma_p}$?}

I am working through charge pumping on an n-channel MOSFET with an annealed Si(100)/SiO$_2$ interface, whose trap density is near 10¹⁰ cm$^{-2}$ eV$^{-1}$. The gate is driven by a triangular wave of frequency $f$. It rises during $t_r=a/f$ and falls during $t_f=(1-a)/f$. Source and drain are tied together, and the substrate current $I_{cp}$ is read.

I was told to plot $Q_{cp}=I_{cp}/f$ against $\ln f$, extend the line to $Q_{cp}=0$, and turn the frequency $f_0$ found there into a mean capture cross section. Three things are unclear to me:
\begin{enumerate}
\item Why is the plot a straight line, and what does its slope mean?
\item Why do the two cross sections appear as a geometric mean, and where does $a(1-a)$ come from?
\item The argument I saw lets a trap emit either with certainty or not at all. Emission is a random process, so does the smooth edge move the intercept?
\end{enumerate}

These are the data of my exercise. The readings are invented for practice.

\begin{center}
\begin{tabular}{ll}
temperature & 300 K\\
gate area $A$ & 100 $\mu$m$^2$\\
rise fraction $a$ & 0.2\\
lowest and highest gate voltage & −2.0 V and 2.0 V\\
flat-band voltage $V_{FB}$ & −0.8 V\\
threshold voltage $V_T$ & 0.4 V\\
$I_{cp}$ at 10 kHz & 5.60 pA\\
$I_{cp}$ at 100 kHz & 74.6 pA\\
$I_{cp}$ at 1000 kHz & 940 pA
\end{tabular}
\end{center}

\section*{Answer}

The line measures the width of an energy window. Traps inside the window carry one electron per cycle from the channel to the substrate. Each edge of the window moves by $kT$ when $\ln f$ grows by one, so the width grows by $2kT$. With sharp edges, the intercept gives
\begin{equation}
\sqrt{\sigma_n\sigma_p}=\frac{\Delta V_g}{|V_T-V_{FB}|}\,
\frac{f_0}{v_{th}\,n_i\sqrt{a(1-a)}} .
\label{eq:result}
\end{equation}
With first-order random emission the slope stays the same, and the right-hand side is multiplied by $e^{-\gamma}$, where $\gamma$ is Euler's constant. Both statements are derived below.

\subsection*{Premises and conventions}

Here $q>0$ is the elementary charge, $k$ is Boltzmann's constant, and $\Delta V_g>0$ is the peak-to-peak gate swing. $D_{it}$ counts traps per area and per energy. $Q_{cp}$ and $I_{cp}$ are magnitudes. A trap is called full when it holds an electron and empty when it holds a hole.

\begin{enumerate}
\item The ramps are linear. The wave starts below $V_{FB}$ and ends above $V_T$, with $V_{FB}<V_T$.
\item Above $V_T$, electrons from source and drain fill every trap. Below $V_{FB}$, holes from the substrate empty every trap. Capture between these two voltages is left out.
\item Between the two voltages traps emit. On the falling ramp a full trap can emit its electron to the conduction band. On the rising ramp an empty trap can emit its hole to the valence band. Any further emission by the same trap on the same ramp is left out.
\item Mobile channel electrons return to source and drain before the holes arrive, so the pumped charge passes through traps.
\item $D_{it}$, $\sigma_n$ and $\sigma_p$ do not depend on energy. One thermal velocity $v_{th}$ is used for both carriers, and the trap degeneracy factor is one.
\item Carriers in the bands obey Boltzmann statistics. The emission rates found in equilibrium also hold during the ramps.
\end{enumerate}

\subsection*{Step 1: emission rates}

Let $E$ be the trap energy, $E_i$ the intrinsic level at the surface and $E_F$ the Fermi level. In equilibrium a trap is full with probability
\begin{equation}
F=\frac{1}{1+e^{(E-E_F)/kT}},\qquad
\frac{1-F}{F}=e^{(E-E_F)/kT}.
\end{equation}
Detailed balance requires electron capture and electron emission to cancel:
\begin{equation}
\sigma_n v_{th}\,n\,(1-F)=e_nF,\qquad n=n_i\,e^{(E_F-E_i)/kT}.
\end{equation}
Solving for $e_n$ removes $E_F$:
\begin{equation}
e_n(E)=\sigma_n v_{th}n_i\,e^{(E-E_i)/kT}.
\label{eq:en}
\end{equation}
For holes the balance is $\sigma_p v_{th}\,p\,F=e_p(1-F)$ with $p=n_i e^{(E_i-E_F)/kT}$, hence
\begin{equation}
e_p(E)=\sigma_p v_{th}n_i\,e^{(E_i-E)/kT}.
\label{eq:ep}
\end{equation}
Band bending shifts $E$ and $E_i$ at the surface by the same amount. The difference $E-E_i$ is therefore fixed for a given trap, and its emission rates stay constant along a ramp.

\subsection*{Step 2: time available for emission}

On the falling ramp the gate voltage changes at the rate $\Delta V_g/t_f$. The stretch from $V_T$ to $V_{FB}$ then takes the time $t_e$, during which electrons are emitted. The same stretch on the rising ramp takes the time $t_h$, during which holes are emitted:
\begin{equation}
t_e=\frac{|V_T-V_{FB}|}{\Delta V_g}\,\frac{1-a}{f},\qquad
t_h=\frac{|V_T-V_{FB}|}{\Delta V_g}\,\frac{a}{f}.
\label{eq:times}
\end{equation}
The fall time thus belongs to electrons and the rise time to holes.

\subsection*{Step 3: two sharp edges}

The sharp-edge rule says that a trap emits if its rate times the available time exceeds one, and keeps its carrier otherwise. The upper edge $E_e$ follows from $e_n(E_e)\,t_e=1$ and the lower edge $E_h$ from $e_p(E_h)\,t_h=1$. Equations \eqref{eq:en} and \eqref{eq:ep} give
\begin{equation}
E_e=E_i-kT\ln(\sigma_n v_{th}n_i t_e),\qquad
E_h=E_i+kT\ln(\sigma_p v_{th}n_i t_h).
\label{eq:edges}
\end{equation}
Let $E_h<E_e$, and follow a trap through one cycle.

\begin{itemize}
\item If $E>E_e$, the trap takes an electron from the channel above $V_T$ and returns it to the conduction band on the falling ramp. Its net transfer is zero.
\item If $E<E_h$, the trap takes a hole from the substrate below $V_{FB}$ and returns it to the valence band on the rising ramp. Its net transfer is zero.
\item If $E_h<E<E_e$, the trap takes an electron above $V_T$, keeps it during the fall, and loses it to a captured hole below $V_{FB}$. One electron has gone from source and drain to recombination with a substrate hole.
\end{itemize}

The charge per cycle is therefore
\begin{equation}
Q_{cp}=\frac{I_{cp}}{f}=qAD_{it}\,(E_e-E_h).
\label{eq:count}
\end{equation}

\subsection*{Step 4: the straight line}

Subtracting the two edges in \eqref{eq:edges} adds their logarithms:
\begin{equation}
E_e-E_h=-kT\ln\!\left(\sigma_n\sigma_p\,v_{th}^2n_i^2\,t_et_h\right).
\end{equation}
This sum is the origin of the geometric mean: one edge supplies $\sigma_n$, the other supplies $\sigma_p$, and the width contains their product. From \eqref{eq:times},
\begin{equation}
t_et_h=\left(\frac{|V_T-V_{FB}|}{\Delta V_g}\right)^{2}\frac{a(1-a)}{f^2}.
\end{equation}
Collect everything except $f$ in one characteristic frequency,
\begin{equation}
f_*=v_{th}n_i\sqrt{\sigma_n\sigma_p}\;
\frac{|V_T-V_{FB}|}{\Delta V_g}\sqrt{a(1-a)} .
\label{eq:fstar}
\end{equation}
The argument of the logarithm is then $(f_*/f)^2$, and \eqref{eq:count} becomes
\begin{equation}
Q_{cp}=2qAkT\,D_{it}\,\ln\frac{f}{f_*}.
\label{eq:line}
\end{equation}
This is linear in $\ln f$ with slope
\begin{equation}
S=\frac{dQ_{cp}}{d\ln f}=2qAkT\,D_{it}.
\label{eq:slope}
\end{equation}
The slope contains neither a cross section nor $a$, so it yields $D_{it}$ by itself.

\subsection*{Step 5: the intercept}

Setting $Q_{cp}=0$ in \eqref{eq:line} gives $f_0=f_*$. Solving \eqref{eq:fstar} for the cross sections gives \eqref{eq:result}. At this frequency the two edges meet at one energy and the window has closed. The derivation assumed $E_h<E_e$, which means $f>f_*$, so $f_0$ is reached by extending the line from higher frequencies.

Exchanging $a$ and $1-a$ leaves $f_*$ unchanged. Since $a(1-a)=\tfrac14-(a-\tfrac12)^2$, the intercept is highest for the symmetric triangle, at fixed swing and cross sections.

\subsection*{Step 6: random emission instead of sharp edges}

Now drop the sharp-edge rule and keep the other premises. A full trap at the start of the falling emission time loses its electron at the constant rate $e_n$. The probability $P_e$ that it still holds the electron after $t_e$ is $e^{-e_nt_e}$. The probability $P_h$ that an empty trap keeps its hole during $t_h$ is $e^{-e_pt_h}$. With the energies defined in \eqref{eq:edges},
\begin{equation}
P_e=\exp\!\left[-e^{(E-E_e)/kT}\right],\qquad
P_h=\exp\!\left[-e^{(E_h-E)/kT}\right].
\end{equation}
Above $V_T$ a trap captures an electron if it is still empty, which has probability $P_h$. On the falling ramp it returns an electron with probability $1-P_e$. The mean net number of electrons taken from source and drain per cycle is
\begin{equation}
\nu(E)=P_h-(1-P_e)=P_e+P_h-1 .
\label{eq:nu}
\end{equation}
If $P_e$ and $P_h$ are replaced by steps at $E_e$ and $E_h$, $\nu$ is one inside the window and zero outside, as in Step 3.

The smooth edge changes the area under $P_e$. Put $u=(E-E_e)/kT$, let $\theta$ be the unit step, and let the band edges lie many $kT$ beyond the window, so that the limits of integration can be moved to infinity. The change in area is $kT\,J$ with
\begin{equation}
J=\int_{-\infty}^{\infty}\left[\exp(-e^{u})-\theta(-u)\right]du
=-\int_0^1\frac{1-e^{-s}}{s}\,ds+\int_1^\infty\frac{e^{-s}}{s}\,ds,
\end{equation}
where $s=e^u$. Integrate both terms by parts with $\ln s$ as the integral of $1/s$. The boundary terms vanish, and what remains is
\begin{equation}
J=\int_0^\infty e^{-s}\ln s\,ds=\Gamma'(1)=-\gamma .
\end{equation}
The lower edge is the mirror image and contributes the same amount. Hence
\begin{equation}
\int\nu(E)\,dE=E_e-E_h-2\gamma kT,\qquad
Q_{cp}=2qAkT\,D_{it}\left(\ln\frac{f}{f_*}-\gamma\right).
\label{eq:smooth}
\end{equation}
The slope is that of \eqref{eq:slope}. The intercept is now $f_0=e^{\gamma}f_*$, so
\begin{equation}
\sqrt{\sigma_n\sigma_p}=e^{-\gamma}\,\frac{\Delta V_g}{|V_T-V_{FB}|}\,
\frac{f_0}{v_{th}\,n_i\sqrt{a(1-a)}} .
\label{eq:smoothresult}
\end{equation}
With $\gamma=$ 0.5772, the factor $e^{-\gamma}$ is 0.561. This answers your third question: smoothing leaves the trap density alone and lowers the cross section deduced from a given intercept.

\subsection*{Step 7: your numbers}

Dividing each current by its frequency gives the charge per cycle:

\begin{center}
\begin{tabular}{lll}
$f$ (kHz) & $Q_{cp}$ (C) & electrons per cycle, $Q_{cp}/q$\\
10 & 5.60 × 10⁻¹⁶ & 3500\\
100 & 7.46 × 10⁻¹⁶ & 4660\\
1000 & 9.40 × 10⁻¹⁶ & 5870
\end{tabular}
\end{center}

The three frequencies are equally spaced in $\ln f$. Measured from their mean, the abscissas are $-h$, $0$ and $h$, and least squares gives
\begin{equation}
S=\frac{Q_3-Q_1}{2h}=\frac{Q_3-Q_1}{\ln(f_3/f_1)},\qquad
\bar Q=\frac{Q_1+Q_2+Q_3}{3}.
\end{equation}
The fitted line passes through $\bar Q$ at $f_2$, so its zero lies at
\begin{equation}
f_0=f_2\,e^{-\bar Q/S}.
\label{eq:fit}
\end{equation}
The slope is 8.25 × 10⁻¹⁷ C, and the line reproduces each charge within half a percent. Equation \eqref{eq:slope} gives $D_{it}=$ 9.96 × 10⁹ cm$^{-2}$ eV$^{-1}$, within 2 percent of the density you stated. The intercept is $f_0=$ 11.5 Hz.

For the cross section I use an assumed intrinsic density $n_i=$ 10¹⁰ cm$^{-3}$ and an assumed thermal velocity $v_{th}=$ 10⁷ cm/s. The voltage factor $\Delta V_g/|V_T-V_{FB}|$ is 3.33, and $\sqrt{a(1-a)}$ is 0.400. The two edge rules then give:

\begin{center}
\begin{tabular}{ll}
edge rule & $\sqrt{\sigma_n\sigma_p}$ (cm$^2$)\\
sharp, \eqref{eq:result} & 9.56 × 10⁻¹⁶\\
random emission, \eqref{eq:smoothresult} & 5.37 × 10⁻¹⁶
\end{tabular}
\end{center}

Both values belong to the model with these assumed parameters. The second rests on the weaker premise about emission, so it is the one to keep if the other premises hold.

The premise about the band edges can be checked too. The compiled gap of Si is 1.12 eV at 300 K (listed by Dahvyd Wing, 2021). Place $E_i$ at midgap and take a ratio $\sigma_n/\sigma_p=$ 4, both assumed. The emission times are shortest at the highest frequency, so the window is widest there. Its edges lie 0.273 eV above and 0.345 eV below $E_i$, while the band edges lie 0.560 eV away. The smaller remaining distance is 8.32 times $kT$. Integrating \eqref{eq:nu} numerically over this finite gap reproduces \eqref{eq:smooth} to one part in a million at your lowest and highest frequencies.

Finally, the long extrapolation magnifies slope errors. From \eqref{eq:fit}, at fixed $\bar Q$,
\begin{equation}
\frac{d\ln f_0}{d\ln S}=\frac{\bar Q}{S}.
\end{equation}
For your data this is 9.07. To first order, a slope that is 1 percent too large therefore makes the deduced cross section 9.1 percent too large.